# Barrier Error from an Interlayer That Attenuates Thermionic Current a Hundredfold: test program

```python
"""
Result under test: if an interlayer multiplies thermionic current by P,
analysis with the unattenuated Richardson constant A overestimates the
barrier phi by kT ln(1/P).
Symbols: J current density, Js saturation current density, V forward bias,
T temperature, D(E) interlayer transmission at normal energy E above the
barrier top, chi interlayer barrier, d interlayer thickness.
The current is integrated over momentum with Fermi-Dirac occupations and
then analysed as a measured current-voltage curve would be.
Silicon and oxide parameters are rough typical values.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HARTREE = C.value("Hartree energy in eV")
BOHR = C.value("Bohr radius")
CURRENT_UNIT = C.value("atomic unit of current") / (100 * BOHR) ** 2
K_EV = C.k / C.e

# Inputs
T0, P, PHI = 300.0, 0.01, 0.70
A_RICH = 112.0                    # A/cm2/K2
CHI, MASS_OX = 3.1, 0.4           # eV, electron masses
MASS_SI, METAL_DEPTH = 0.26, 10.0 # electron masses, eV
DOPING, NC, NI = 1e15, 2.8e19, 1e10   # cm^-3
EPS_SI, EPS_OX = 11.7 * C.epsilon_0, 3.9 * C.epsilon_0
MOBILITY = 1400.0                 # cm2/V/s
HOLE_DIFF, HOLE_LENGTH = 12.0, 0.01   # cm2/s, cm

kT = K_EV * T0
A_FREE = 4 * np.pi * C.e * C.m_e * C.k**2 / C.h**3 * 1e-4
FLUX_MASS = A_RICH / A_FREE
NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def current(T, V, transmission):
    """Net current density in A/cm2 from the momentum-space definition."""
    t = K_EV * T / HARTREE
    kmax = np.sqrt(2 * FLUX_MASS * 32 * t)
    k = 0.5 * kmax * (NODES + 1)
    w = 0.5 * kmax * WEIGHTS
    kx, kt = k[:, None], k[None, :]
    normal = kx**2 / (2 * FLUX_MASS)
    energy = normal + kt**2 / (2 * FLUX_MASS) + PHI / HARTREE
    occupied = (1 / (np.exp((energy - V / HARTREE) / t) + 1)
                - 1 / (np.exp(energy / t) + 1))
    flux = (2 / (2 * np.pi)**3 * 2 * np.pi * kt * kx / FLUX_MASS
            * transmission(normal * HARTREE) * occupied)
    return CURRENT_UNIT * (w @ flux @ w)


def analyse(T, transmission):
    """Saturation current and ideality factor from a simulated J-V curve."""
    t = K_EV * T
    bias = np.linspace(0.05, 0.25, 9)
    J = np.array([current(T, v, transmission) for v in bias])
    slope, intercept = np.polyfit(bias, np.log(J / (1 - np.exp(-bias / t))), 1)
    return np.exp(intercept), 1 / (slope * t)


def apparent_barrier(T, Js):
    return K_EV * T * np.log(A_RICH * T**2 / Js)


def bare(E):
    return np.ones_like(E)


def constant_layer(E):
    return P * np.ones_like(E)


# Richardson constant and the principal result
A_atomic = FLUX_MASS * (K_EV / HARTREE)**2 / (2 * np.pi**2) * CURRENT_UNIT
assert abs(A_atomic / A_RICH - 1) < 1e-6
Js_bare, n_bare = analyse(T0, bare)
Js_layer, n_layer = analyse(T0, constant_layer)
phi_bare = apparent_barrier(T0, Js_bare)
phi_layer = apparent_barrier(T0, Js_layer)
overestimate = phi_layer - PHI
assert abs(phi_bare - PHI) < 1e-6
assert abs(overestimate - kT * np.log(1 / P)) < 1e-6
assert abs(n_bare - 1) < 1e-5 and abs(n_layer - 1) < 1e-5

# Other temperatures and the Richardson plot
temperatures = np.array([250.0, 275.0, 300.0, 325.0, 350.0])
Js_T = np.array([analyse(T, constant_layer)[0] for T in temperatures])
errors_T = np.array([apparent_barrier(T, J) - PHI
                     for T, J in zip(temperatures, Js_T)])
assert np.allclose(errors_T, K_EV * temperatures * np.log(1 / P), atol=2e-6)
slope, intercept = np.polyfit(1 / (K_EV * temperatures),
                              np.log(Js_T / temperatures**2), 1)
phi_plot, A_plot = -slope, np.exp(intercept)
assert abs(phi_plot - PHI) < 1e-5
assert abs(A_plot / (P * A_RICH) - 1) < 1e-3

# Exponential estimate of thickness and energy-dependent transmission
kappa = np.sqrt(2 * MASS_OX * CHI / HARTREE)
d_exp = np.log(1 / P) / (2 * kappa)


def energy_layer(E):
    return np.exp(-2 * d_exp * np.sqrt(2 * MASS_OX * (CHI - E) / HARTREE))


Js_energy = analyse(T0, energy_layer)[0]
P_average = Js_energy / Js_bare
error_energy = apparent_barrier(T0, Js_energy) - PHI
s = np.log(1 / P) / (2 * CHI)
assert abs(error_energy - kT * np.log((1 - s * kT) / P)) < 1e-5
assert error_energy < overestimate


def matched_transmission(d):
    """Flux transmission by matching waves; electron energy kT above edge."""
    E = kT / HARTREE
    v1 = np.sqrt(2 * E / MASS_SI)
    v3 = np.sqrt(2 * (E + METAL_DEPTH / HARTREE))
    q = np.sqrt(2 * MASS_OX * (CHI / HARTREE - E))
    vi = q / MASS_OX
    up, down = np.exp(q * d), np.exp(-q * d)
    M = np.array([[-1, 1, 1, 0],
                  [1j * v1, vi, -vi, 0],
                  [0, up, down, -1],
                  [0, vi * up, -vi * down, -1j * v3]], dtype=complex)
    t = np.linalg.solve(M, np.array([1, 1j * v1, 0, 0], dtype=complex))[3]
    return abs(t)**2 * v3 / v1


nm = 1e-9 / BOHR
q_kT = np.sqrt(2 * MASS_OX * (CHI - kT) / HARTREE)
decay = np.log(matched_transmission(1.0 * nm) / matched_transmission(1.3 * nm))
assert abs(decay / (2 * q_kT * 0.3 * nm) - 1) < 1e-3
T_no_layer = matched_transmission(0.0)
matched_ratio = matched_transmission(d_exp) / T_no_layer
d_match = brentq(lambda d: matched_transmission(d) / T_no_layer - P,
                 0.1 * nm, 2 * nm)
d_m = d_exp * BOHR

# Depletion layer at zero bias
N = DOPING * 1e6
bending = PHI - kT * np.log(NC / DOPING)
field = np.sqrt(2 * C.e * N * bending / EPS_SI)
width = 2 * bending / field
potential = quad(lambda x: C.e * N * width * (1 - x) / EPS_SI * width, 0, 1)[0]
assert abs(potential / bending - 1) < 1e-8

# Image-force lowering
image = np.sqrt(C.e * field / (4 * np.pi * EPS_SI))
image_numeric = minimize_scalar(
    lambda x: field * x * 1e-9 + C.e / (16 * np.pi * EPS_SI * x * 1e-9),
    bounds=(0.1, 100), method="bounded").fun
assert abs(image / image_numeric - 1) < 1e-6

# Semiclassical tunnelling just below the sharp top of the depletion barrier;
# image-force rounding of the top, left out here, makes the gain much smaller
action_scale = (2 * width * np.sqrt(2 * MASS_SI * C.m_e * C.e * bending)
                / C.hbar)


def below_top(w):
    u = 1 - w
    action = action_scale * quad(lambda x: np.sqrt(max(x * x - u, 0.0)),
                                 np.sqrt(u), 1)[0]
    return bending / kT * np.exp(bending * w / kT - action)


tunnel_gain = 1 + quad(below_top, 0, 0.3, epsabs=1e-7, epsrel=1e-5)[0]
tunnel_shift = kT * np.log(tunnel_gain)

# Drift-diffusion velocity compared with thermionic collection velocity
escape = quad(lambda x: np.exp(-bending * (1 - (1 - x)**2) / kT), 0, 1)[0]
v_diffusion = MOBILITY * kT / (escape * width * 100)
assert abs(v_diffusion / (MOBILITY * field / 100) - 1) < 0.1
v_collection = A_RICH * T0**2 / (C.e * NC)
diff_bare = kT * np.log(1 + v_collection / v_diffusion)
diff_layer = kT * np.log(1 + P * v_collection / v_diffusion)
assert diff_layer < diff_bare

# Electrostatics of the layer and hole injection
drop = EPS_SI * field * d_m / EPS_OX
oxide_field = drop / d_m * 1e-8
charge_shift = C.e * 1e16 * d_m / EPS_OX
hole_ratio = (C.e * HOLE_DIFF * NI**2 / (HOLE_LENGTH * DOPING)) / Js_layer

print(f"Temperature: {T0:.0f} K; kT: {kT:.6f} eV")
print(f"Attenuation P: {P:.2f}; ln(1/P): {np.log(1 / P):.5f}")
print(f"True barrier: {PHI:.2f} eV")
print(f"Richardson constant, free electron: {A_FREE:.2f} A/cm2/K2")
print(f"Richardson constant, contact: {A_RICH:.1f} A/cm2/K2")
print(f"Effective flux mass: {FLUX_MASS:.3f} electron masses")
print(f"Js without layer: {Js_bare:.4e} A/cm2")
print(f"Js with layer: {Js_layer:.4e} A/cm2")
print(f"Ideality factor with layer: {n_layer:.5f}")
print(f"Barrier inferred without layer: {phi_bare:.5f} eV")
print(f"Barrier inferred with layer: {phi_layer:.5f} eV")
print(f"OVERESTIMATE: {overestimate:.5f} eV")
print(f"Overestimate in joules: {overestimate * C.e:.4e} J")
for T, error in zip(temperatures[::2], errors_T[::2]):
    print(f"Overestimate at {T:.0f} K: {error:.4f} eV")
print(f"Richardson-plot barrier: {phi_plot:.5f} eV")
print(f"Richardson-plot constant: {A_plot:.4f} A/cm2/K2")
print(f"Error for factor 2 in P: {kT * np.log(2):.4f} eV")
print(f"Oxide barrier: {CHI:.1f} eV; mass: {MASS_OX:.1f} electron masses")
print(f"Oxide decay constant kappa: {kappa * nm:.3f} 1/nm")
print(f"Thickness, exponential estimate: {d_exp / nm:.3f} nm")
print(f"Wave-matched attenuation at that thickness: {matched_ratio:.4f}")
print(f"Thickness, wave-matched at energy kT: {d_match / nm:.3f} nm")
print(f"Thermal mean P if D(0)=0.01: {P_average:.6f}")
print(f"Overestimate if D(0)=0.01: {error_energy:.5f} eV")
print(f"Silicon doping: {DOPING:.1e} cm^-3")
print(f"Band bending: {bending:.4f} eV")
print(f"Depletion width: {width * 1e9:.1f} nm")
print(f"Silicon surface field: {field * 1e-8:.5f} MV/cm")
print(f"Image-force lowering: {image:.4f} eV")
print(f"Tunnelling gain without image force: {tunnel_gain:.3f}")
print(f"Tunnelling shift without image force: -{tunnel_shift:.4f} eV")
print(f"Oxide potential drop at zero bias: {drop:.5f} V")
print(f"Oxide field at zero bias: {oxide_field:.4f} MV/cm")
print(f"Shift for 1e12 charges/cm2: {charge_shift:.4f} eV")
print(f"Thermionic collection velocity: {v_collection:.3e} cm/s")
print(f"Drift-diffusion velocity: {v_diffusion:.3e} cm/s")
print(f"Diffusion-limit shift, no layer: {diff_bare:.5f} eV")
print(f"Diffusion-limit shift, with layer: {diff_layer:.6f} eV")
print(f"Hole/electron saturation-current ratio: {hole_ratio:.2e}")
print("OK")
```

It prints:

```
Temperature: 300 K; kT: 0.025852 eV
Attenuation P: 0.01; ln(1/P): 4.60517
True barrier: 0.70 eV
Richardson constant, free electron: 120.17 A/cm2/K2
Richardson constant, contact: 112.0 A/cm2/K2
Effective flux mass: 0.932 electron masses
Js without layer: 1.7538e-05 A/cm2
Js with layer: 1.7538e-07 A/cm2
Ideality factor with layer: 1.00000
Barrier inferred without layer: 0.70000 eV
Barrier inferred with layer: 0.81905 eV
OVERESTIMATE: 0.11905 eV
Overestimate in joules: 1.9074e-20 J
Overestimate at 250 K: 0.0992 eV
Overestimate at 300 K: 0.1191 eV
Overestimate at 350 K: 0.1389 eV
Richardson-plot barrier: 0.70000 eV
Richardson-plot constant: 1.1200 A/cm2/K2
Error for factor 2 in P: 0.0179 eV
Oxide barrier: 3.1 eV; mass: 0.4 electron masses
Oxide decay constant kappa: 5.705 1/nm
Thickness, exponential estimate: 0.404 nm
Wave-matched attenuation at that thickness: 0.0274
Thickness, wave-matched at energy kT: 0.493 nm
Thermal mean P if D(0)=0.01: 0.010197
Overestimate if D(0)=0.01: 0.11855 eV
Silicon doping: 1.0e+15 cm^-3
Band bending: 0.4353 eV
Depletion width: 750.3 nm
Silicon surface field: 0.01160 MV/cm
Image-force lowering: 0.0120 eV
Tunnelling gain without image force: 1.190
Tunnelling shift without image force: -0.0045 eV
Oxide potential drop at zero bias: 0.00140 V
Oxide field at zero bias: 0.0348 MV/cm
Shift for 1e12 charges/cm2: 0.0187 eV
Thermionic collection velocity: 2.247e+06 cm/s
Drift-diffusion velocity: 1.573e+07 cm/s
Diffusion-limit shift, no layer: 0.00345 eV
Diffusion-limit shift, with layer: 0.000037 eV
Hole/electron saturation-current ratio: 1.10e-04
OK
```
